# The AB spectrum of two coupled nuclear spins: a numerical check

```python
"""
AB spectrum of two coupled spin-1/2 nuclei at any ratio of J to shift difference.

Hamiltonian in Hz:  H = -nu_A I_Az - nu_B I_Bz + J I_A.I_B
delta = nu_A - nu_B >= 0,  centre = (nu_A + nu_B)/2,  D = sqrt(delta^2 + J^2)
Result under test:
  outer lines  centre +- (D + |J|)/2   intensity 1 - |J|/D each
  inner lines  centre +- (D - |J|)/2   intensity 1 + |J|/D each
For delta = 0 only one line, at the centre, is left, whatever J is.
Reference side: diagonalization of the full spin matrices and time propagation.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import h, k


def spin_operators(n):
    """Ix, Iy, Iz of each of n spins-1/2; the first basis state is all alpha."""
    single = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]], complex) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]
    return [[np.kron(np.kron(np.eye(2**j), s), np.eye(2**(n - j - 1)))
             for s in single] for j in range(n)]


def hamiltonian(ops, freqs, couplings):
    H = -sum(f * op[2] for f, op in zip(freqs, ops))
    for (a, b), J in couplings.items():
        H = H + J * sum(ops[a][c] @ ops[b][c] for c in range(3))
    return H


def sticks(H, lowering, floor=1e-9, temperature=None):
    """Sorted line frequencies and intensities from numerical eigenstates."""
    E, V = np.linalg.eigh(H)
    strength = np.abs(V.conj().T @ lowering @ V)**2
    final, initial = np.where(strength > floor)
    freq = E[final] - E[initial]
    inten = strength[final, initial]
    if temperature is not None:
        pop = np.exp(-h * E / (k * temperature))
        inten = inten * (pop[initial] - pop[final])
        inten = inten * 4 / inten.sum()
    order = np.argsort(freq)
    return freq[order], inten[order]


def ab_formula(delta, J):
    """Derived positions relative to the centre (ascending) and intensities."""
    D, j = np.hypot(delta, J), abs(J)
    pos = np.array([-(D + j), -(D - j), D - j, D + j]) / 2
    return pos, np.array([1 - j / D, 1 + j / D, 1 + j / D, 1 - j / D])


ops = spin_operators(2)
Fx = ops[0][0] + ops[1][0]
Fy = ops[0][1] + ops[1][1]
F_minus, F_plus = Fx - 1j * Fy, Fx + 1j * Fy


def pair(delta, J, centre=1000.0):
    return hamiltonian(ops, [centre + delta / 2, centre - delta / 2], {(0, 1): J})


def numeric_lines(delta, J, centre=1000.0):
    f, a = sticks(pair(delta, J, centre), F_minus)
    return f - centre, a


# --- energies, mixing, positions and intensities for arbitrary parameters
rng = np.random.default_rng(3)
for _ in range(60):
    delta, J = rng.uniform(1, 60), rng.choice([-1, 1]) * rng.uniform(1, 60)
    D = np.hypot(delta, J)
    E, V = np.linalg.eigh(pair(delta, J))
    assert np.allclose(E, [-1000 + J/4, -J/4 - D/2, -J/4 + D/2, 1000 + J/4], atol=1e-8)
    assert abs(abs(V[1, 1])**2 - (1 + delta / D) / 2) < 1e-9
    assert abs((V[1, 1] * np.conj(V[2, 1])).real + J / (2 * D)) < 1e-9
    # signed transition frequencies and strengths, state by state
    strength = np.abs(V.conj().T @ F_minus @ V)**2
    signed = {(0, 1): (-(D + J) / 2, 1 - J / D), (0, 2): ((D - J) / 2, 1 + J / D),
              (1, 3): ((D + J) / 2, 1 - J / D), (2, 3): (-(D - J) / 2, 1 + J / D)}
    for (i, f), (shift, weight) in signed.items():
        assert abs(E[f] - E[i] - 1000 - shift) < 1e-8
        assert abs(strength[f, i] - weight) < 1e-9
    pos, inten = numeric_lines(delta, J)
    fpos, finten = ab_formula(delta, J)
    assert len(pos) == 4
    assert np.allclose(pos, fpos, atol=1e-8) and np.allclose(inten, finten, atol=1e-8)
    # spectrum blind to the sign of J
    pos2, inten2 = numeric_lines(delta, -J)
    assert np.allclose(pos, pos2, atol=1e-8) and np.allclose(inten, inten2, atol=1e-8)
    # recovery of parameters from the numerical spectrum
    n4, n3, n2, n1 = pos
    assert abs((n1 - n2) - abs(J)) < 1e-8 and abs((n1 - n3) - D) < 1e-8
    assert abs(np.sqrt((n1 - n4) * (n2 - n3)) - delta) < 1e-6
    assert abs(inten[1] / inten[0] / ((n1 - n4) / (n2 - n3)) - 1) < 1e-6
    midpoint = (n1 + n2) / 2
    centroid = np.average(pos[2:], weights=inten[2:])
    assert abs(midpoint - D / 2) < 1e-8
    assert abs(centroid - delta**2 / (2 * D)) < 1e-7
    assert abs(np.average(pos**2, weights=inten) - delta**2 / 4) < 1e-6

# --- signal after a pulse, by propagation of the density matrix
def signal(H, t):
    U = expm(-2j * np.pi * H * t)
    return np.trace(F_plus @ U @ Fx @ U.conj().T)

for t in (0.013, 0.071, 0.24):
    pos, inten = ab_formula(24.0, 10.0)
    predicted = 0.5 * np.sum(inten * np.exp(-2j * np.pi * (5 + pos) * t))
    assert abs(signal(pair(24.0, 10.0, 5.0), t) - predicted) < 1e-9

# --- equivalent nuclei: J drops out of the signal but not out of the energies
fid_spread = 0.0
for J in (0.0, 10.0, -35.0, 200.0):
    for t in (0.013, 0.071, 0.24):
        dev = abs(signal(pair(0.0, J, 5.0), t) - 2 * np.exp(-2j * np.pi * 5 * t))
        fid_spread = max(fid_spread, dev)
assert fid_spread < 1e-9
scalar = sum(ops[0][c] @ ops[1][c] for c in range(3))
assert np.allclose(scalar @ F_minus, F_minus @ scalar)
assert not np.allclose(scalar @ ops[0][0], ops[0][0] @ scalar)
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplet0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
H_eq = pair(0.0, 10.0)
for state in (singlet, triplet0):
    assert np.allclose(H_eq @ state, (state @ H_eq @ state) * state)
gap = (triplet0 @ H_eq @ triplet0 - singlet @ H_eq @ singlet).real
assert abs(gap - 10.0) < 1e-9
assert np.allclose(F_minus @ singlet, 0) and np.allclose(F_plus @ singlet, 0)
eq_pos, eq_int = numeric_lines(0.0, 10.0)
assert np.allclose(eq_pos, 0, atol=1e-8) and abs(eq_int.sum() - 4) < 1e-9

# --- limits; neglected terms are of relative order 0.02^2 (0.02 for none)
pos, inten = numeric_lines(500.0, 10.0)
assert abs(((pos[2] + pos[3]) / 2 - 250) / (10.0**2 / (4 * 500)) - 1) < 1e-3
assert abs((inten[2] - 1) / (10 / 500) - 1) < 1e-3
pos, inten = numeric_lines(0.2, 10.0)
assert abs((pos[2] - pos[1]) / (0.2**2 / 20) - 1) < 1e-3
assert abs(inten[0] / (0.2**2 / 200) - 1) < 1e-3

# --- false quartet
q_pos, q_int = numeric_lines(np.sqrt(3) * 10, 10.0)
assert np.allclose(np.diff(q_pos), 10.0, atol=1e-8)
assert np.allclose(q_int / q_int[0], [1, 3, 3, 1], atol=1e-8)

# --- third nucleus X, full isotropic couplings; A and B have equal shifts
ops3 = spin_operators(3)
lower_AB = sum(ops3[j][0] - 1j * ops3[j][1] for j in (0, 1))
nu0, nuX = 400e6, 100e6

def with_X(J, JAX, JBX):
    H = hamiltonian(ops3, [nu0, nu0, nuX], {(0, 1): J, (0, 2): JAX, (1, 2): JBX})
    f, a = sticks(H, lower_AB, floor=1e-6)
    return f - nu0, a

JAX, JBX = 58.0, 10.0
delta_eff = abs(JAX - JBX) / 2
x_pos, x_int = with_X(10.0, JAX, JBX)
sub_pos, sub_int = ab_formula(delta_eff, 10.0)
offset = (JAX + JBX) / 4
all_pos = np.concatenate([sub_pos - offset, sub_pos + offset])
all_int = np.concatenate([sub_int, sub_int])
order = np.argsort(all_pos)
assert len(x_pos) == 8
assert np.allclose(x_pos, all_pos[order], atol=1e-3)  # second-order shifts at most ~3e-6 Hz
assert np.allclose(x_int, all_int[order], atol=1e-4)
for J in (10.0, 30.0):
    hidden_pos, hidden_int = with_X(J, 50.0, 50.0)
    assert np.allclose(np.abs(hidden_pos), 25.0, atol=1e-3)
    assert abs(hidden_int.sum() - 8) < 1e-4

# --- worked example
delta, J, T = 24.0, 10.0, 298.0
D = np.hypot(delta, J)
H_ex = pair(delta, J, nu0)
pos, inten = sticks(H_ex, F_minus)
pos = pos - nu0
fpos, finten = ab_formula(delta, J)
assert np.allclose(pos, fpos, atol=1e-5) and np.allclose(inten, finten, atol=1e-6)
thermal = sticks(H_ex, F_minus, temperature=T)[1]
ratio_kT = h * nu0 / (k * T)
thermal_dev = np.max(np.abs(thermal / inten - 1))
assert thermal_dev < ratio_kT
middle = np.linalg.eigvalsh(pair(delta, J))[1:3]
n4, n3, n2, n1 = pos

print("WORKED EXAMPLE (positions relative to the centre)")
print(f"centre frequency = {nu0/1e6:.0f} MHz, delta = {delta:.1f} Hz, J = {J:.1f} Hz")
print(f"delta in ppm = {delta/nu0*1e6:.3f} ppm, J/delta = {J/delta:.4f}")
print(f"D = {D:.3f} Hz")
print(f"mixing angle theta = {np.degrees(0.5*np.arctan2(J, delta)):.3f} degrees")
print(f"middle energies E2/h, E3/h = {middle[0]:.3f}, {middle[1]:.3f} Hz")
for p, a in zip(pos[::-1], inten[::-1]):
    print(f"line {p:+8.3f} Hz ({p/nu0*1e6:+.4f} ppm)  intensity {a:.4f}")
print(f"inner/outer intensity ratio = {inten[1]/inten[0]:.4f}")
print(f"recovered |J| = {n1-n2:.3f} Hz, D = {n1-n3:.3f} Hz")
print(f"total width, inner gap = {n1-n4:.3f}, {n2-n3:.3f} Hz")
print(f"recovered delta = {np.sqrt((n1-n4)*(n2-n3)):.3f} Hz")
print(f"delta misread from doublet midpoints = {(n1+n2-n3-n4)/2:.3f} Hz")
cen = np.average(pos[2:], weights=inten[2:]) - np.average(pos[:2], weights=inten[:2])
print(f"delta misread from doublet centroids = {cen:.3f} Hz")
print(f"second moment = {np.average(pos**2, weights=inten):.3f} Hz^2")
print(f"h nu/(kT) at {T:.0f} K = {ratio_kT:.2e}")
print(f"largest relative thermal intensity error (weak excitation) = {thermal_dev:.2e}")
print("FROM WEAK COUPLING TO EQUIVALENCE, J = 10 Hz")
print("J/delta  delta/Hz  outer+-/Hz  inner+-/Hz  I_outer  I_inner")
for r in (0.1, 0.5, 1 / np.sqrt(3), 1.0, 2.0, 10.0, np.inf):
    d = 10.0 / r
    p, a = ab_formula(d, 10.0)
    print(f"{r:7.4f} {d:9.3f} {p[3]:11.4f} {p[2]:11.4f} {a[3]:8.4f} {a[2]:8.4f}")
print("EQUIVALENT PAIR, J = 10 Hz")
print(f"triplet(0) minus singlet energy = {gap:.3f} Hz")
print(f"total intensity at the centre = {eq_int.sum():.4f}")
print(f"largest change of signal for J from -35 to 200 Hz = {fid_spread:.0e}")
print("EQUAL SHIFTS, UNEQUAL COUPLINGS TO A THIRD NUCLEUS X")
print(f"X frequency = {nuX/1e6:.0f} MHz, J_AX = {JAX:.1f} Hz, J_BX = {JBX:.1f} Hz")
print(f"effective delta = {delta_eff:.3f} Hz, subspectrum centres +-{offset:.3f} Hz")
print("lines / Hz:", " ".join(f"{p:+.2f}" for p in x_pos))
print("intensities:", " ".join(f"{a:.3f}" for a in x_int))
print("ALL CHECKS PASSED")
```

Running it gives:

```
WORKED EXAMPLE (positions relative to the centre)
centre frequency = 400 MHz, delta = 24.0 Hz, J = 10.0 Hz
delta in ppm = 0.060 ppm, J/delta = 0.4167
D = 26.000 Hz
mixing angle theta = 11.310 degrees
middle energies E2/h, E3/h = -15.500, 10.500 Hz
line  +18.000 Hz (+0.0450 ppm)  intensity 0.6154
line   +8.000 Hz (+0.0200 ppm)  intensity 1.3846
line   -8.000 Hz (-0.0200 ppm)  intensity 1.3846
line  -18.000 Hz (-0.0450 ppm)  intensity 0.6154
inner/outer intensity ratio = 2.2500
recovered |J| = 10.000 Hz, D = 26.000 Hz
total width, inner gap = 36.000, 16.000 Hz
recovered delta = 24.000 Hz
delta misread from doublet midpoints = 26.000 Hz
delta misread from doublet centroids = 22.154 Hz
second moment = 144.000 Hz^2
h nu/(kT) at 298 K = 6.44e-05
largest relative thermal intensity error (weak excitation) = 3.22e-05
FROM WEAK COUPLING TO EQUIVALENCE, J = 10 Hz
J/delta  delta/Hz  outer+-/Hz  inner+-/Hz  I_outer  I_inner
 0.1000   100.000     55.2494     45.2494   0.9005   1.0995
 0.5000    20.000     16.1803      6.1803   0.5528   1.4472
 0.5774    17.321     15.0000      5.0000   0.5000   1.5000
 1.0000    10.000     12.0711      2.0711   0.2929   1.7071
 2.0000     5.000     10.5902      0.5902   0.1056   1.8944
10.0000     1.000     10.0249      0.0249   0.0050   1.9950
    inf     0.000     10.0000      0.0000   0.0000   2.0000
EQUIVALENT PAIR, J = 10 Hz
triplet(0) minus singlet energy = 10.000 Hz
total intensity at the centre = 4.0000
largest change of signal for J from -35 to 200 Hz = 2e-14
EQUAL SHIFTS, UNEQUAL COUPLINGS TO A THIRD NUCLEUS X
X frequency = 100 MHz, J_AX = 58.0 Hz, J_BX = 10.0 Hz
effective delta = 24.000 Hz, subspectrum centres +-17.000 Hz
lines / Hz: -35.00 -25.00 -9.00 -1.00 +1.00 +9.00 +25.00 +35.00
intensities: 0.615 1.385 1.385 0.615 0.615 1.385 1.385 0.615
ALL CHECKS PASSED
```
